# Growth Frequency from Sinusoidal Diffraction Records: Least-Squares Fit and Error Scaling: test program

```python
"""Frequency of a noisy undamped growth oscillation by nonlinear least squares.

Result under test, for N samples at frame time d, duration T = N d:
    SE(f) = (sqrt(6)/pi) (sigma/A) sqrt(d) T**(-3/2)
f: frequency (Hz, equal to ML/s), A: oscillation amplitude (counts),
sigma: standard deviation of independent Gaussian noise (counts).
Offset, amplitude and phase are unknown and fitted together with f.
Simulated records are fitted, and their scatter is compared with the law.
"""
import numpy as np
from scipy import constants
from scipy.optimize import least_squares
from scipy.signal import lfilter

rng = np.random.default_rng(2718)
F0, AMP, SIGMA, OFFSET, FRAME = 0.47, 10.0, 3.0, 100.0, 0.1
HEIGHT_NM = 0.28
F_LOW, F_HIGH = 0.1, 1.0
RECORDS = 1500
TWO_PI = 2 * np.pi


def law(duration, frame=FRAME):
    return np.sqrt(6) / np.pi * SIGMA / AMP * np.sqrt(frame) * duration**-1.5


def times(duration, frame=FRAME):
    n = round(duration / frame)
    return (np.arange(n) - (n - 1) / 2) * frame


def basis(t, f):
    angle = TWO_PI * f * t
    return np.vstack((np.ones_like(t), np.cos(angle), np.sin(angle)))


def profile_fit(t, y, f):
    """Linear fit at fixed f; also the Gauss-Newton step in f."""
    rows = basis(t, f)
    gram = rows @ rows.T
    coef = np.linalg.solve(gram, rows @ y)
    residual = y - coef @ rows
    slope = TWO_PI * t * (coef[2] * rows[1] - coef[1] * rows[2])
    slope = slope - np.linalg.solve(gram, rows @ slope) @ rows
    info = slope @ slope
    return coef, residual @ residual, slope @ residual / info, info


def refine(t, y, f):
    """Gauss-Newton start, secant-scaled later steps, step halving.

    Returns the frequency, its standard error and the linear coefficients.
    """
    span = len(t) * (t[1] - t[0])
    state = profile_fit(t, y, f)
    scale = 1.0
    for _ in range(80):
        step = scale * state[2]
        if abs(step) * span < 1e-6:
            break
        trial = profile_fit(t, y, f + step)
        while trial[1] > state[1] and abs(step) * span > 1e-6:
            step /= 2
            trial = profile_fit(t, y, f + step)
        # The fall of the Gauss-Newton step over this move measures how far
        # the true curvature differs from the Gauss-Newton curvature.
        change = state[2] - trial[2]
        scale = min(step / change, 10.0) if step * change > 0 else 1.0
        f, state = f + step, trial
    else:
        raise RuntimeError("frequency refinement did not converge")
    return f, np.sqrt(state[1] / (len(t) - 4) / state[3]), state[0]


def scan(t, data):
    """Best grid frequency of every record, by projected signal energy."""
    span = len(t) * (t[1] - t[0])
    grid = np.arange(F_LOW, F_HIGH, 1 / (4 * span))
    q = np.vstack([np.linalg.qr(basis(t, f).T)[0].T for f in grid])
    energy = ((q @ data.T)**2).reshape(len(grid), 3, -1).sum(axis=1)
    return grid[np.argmax(energy, axis=0)]


def estimate(t, data):
    starts = scan(t, data)
    return np.array([refine(t, y, f)[:2] for y, f in zip(data, starts)]).T


def simulate(duration, count, frame=FRAME, noise=SIGMA, rho=0.0,
             decay=np.inf):
    t = times(duration, frame)
    phase = rng.uniform(0, TWO_PI, (count, 1))
    white = rng.normal(0, noise, (count, len(t) + 100))
    # The first 100 values let the correlated noise become stationary.
    noise_part = lfilter([np.sqrt(1 - rho**2)], [1, -rho], white)[:, 100:]
    envelope = AMP * np.exp(-(t - t[0]) / decay)
    clean = OFFSET + envelope * np.cos(TWO_PI * F0 * t + phase)
    return t, clean + noise_part


print(f"true growth frequency: {F0:.2f} Hz (= ML/s)")
print(f"amplitude, noise, background: {AMP:.0f}, {SIGMA:.0f}, "
      f"{OFFSET:.0f} counts")
print(f"frame time: {FRAME:.1f} s; monolayer height: {HEIGHT_NM:.2f} nm")
print(f"scan range: {F_LOW:.1f} to {F_HIGH:.1f} Hz")

# One record: own algorithm against a general four-parameter solver.
t60, one = simulate(60, 1)
start = scan(t60, one)[0]
f_fit, f_err, coef = refine(t60, one[0], start)


def model(p, t):
    return p[0] + p[1] * np.cos(TWO_PI * p[3] * t) \
        + p[2] * np.sin(TWO_PI * p[3] * t)


general = least_squares(lambda p: model(p, t60) - one[0],
                        [*profile_fit(t60, one[0], start)[0], start],
                        jac="3-point", x_scale="jac",
                        ftol=1e-12, xtol=1e-12, gtol=1e-12)
cov = np.linalg.inv(general.jac.T @ general.jac)
general_err = np.sqrt(cov[3, 3] * 2 * general.cost / (len(t60) - 4))
assert abs(general.x[3] - f_fit) < 0.01 * f_err
assert abs(general_err / f_err - 1) < 0.01
to_um_h = HEIGHT_NM * 1e-3 * constants.hour
print(f"60 s record, scan start: {start:.5f} Hz")
print(f"60 s record, fit: {f_fit:.5f} +- {f_err:.5f} Hz")
print(f"60 s record, fitted amplitude: {np.hypot(*coef[1:]):.2f} counts")
print(f"60 s record, growth rate: {f_fit * to_um_h:.4f} +- "
      f"{f_err * to_um_h:.4f} um/h")
print(f"general solver: {general.x[3]:.5f} +- {general_err:.5f} Hz")

# Closed-form error against a finite-difference Jacobian.
truth = np.array([OFFSET, AMP * np.cos(0.7), -AMP * np.sin(0.7), F0])
jac = np.array([(model(truth + h, t60) - model(truth - h, t60)) / 2e-5
                for h in 1e-5 * np.eye(4)]).T
matrix_err = SIGMA * np.sqrt(np.linalg.inv(jac.T @ jac)[3, 3])
assert abs(matrix_err / law(60) - 1) < 0.03
print(f"60 s error from full Jacobian: {matrix_err * 1e3:.4f} mHz")

# Clean tone: one Gauss-Newton step and the first false minimum.
t120 = times(120)
clean = model(truth, t120)
for x in (0.125, 0.5):
    landed = x + 120 * profile_fit(t120, clean, F0 + x / 120)[2]
    predicted = x + 3 / np.pi**2 * (np.pi / np.tan(np.pi * x) - 1 / x)
    assert abs(landed - predicted) < 0.03
    print(f"one step from x={x:.3f}: {landed:.4f}, "
          f"formula {predicted:.4f} (x in 1/T)")
false_x = 120 * (refine(t120, clean, F0 + 1.45 / 120)[0] - F0)
lobe = np.linspace(1.1, 1.9, 80001)
lobe_x = lobe[np.argmax(np.sinc(lobe)**2)]
assert abs(false_x - lobe_x) < 0.05
print(f"false minimum: fit {false_x:.3f}, formula {lobe_x:.3f} (x in 1/T)")

# Main test: scatter of fitted frequencies at fixed frame time.
durations = np.array([15.0, 30.0, 60.0, 120.0])
scatter = []
print(f"records per duration: {RECORDS}")
for duration in durations:
    freq, err = estimate(*simulate(duration, RECORDS))
    spread = freq.std(ddof=1)
    reported = np.sqrt(np.mean(err**2))
    covered = np.mean(abs(freq - F0) < 1.96 * err)
    assert abs(spread / law(duration) - 1) < 0.085
    assert abs(reported / law(duration) - 1) < 0.04
    assert abs(freq.mean() - F0) < 4.5 * spread / np.sqrt(RECORDS)
    assert 0.925 < covered < 0.975
    scatter.append(spread)
    print(f"T={duration:.0f} s: scatter {spread * 1e3:.4f}, law "
          f"{law(duration) * 1e3:.4f}, reported {reported * 1e3:.4f} mHz, "
          f"coverage {covered:.3f}")
log_t = np.log(durations) - np.log(durations).mean()
exponent = log_t @ np.log(scatter) / (log_t @ log_t)
exponent_err = 1 / np.sqrt(2 * RECORDS * (log_t @ log_t))
assert abs(exponent + 1.5) < 4.5 * exponent_err
print(f"fitted exponent: {exponent:.3f} +- {exponent_err:.3f}")

# Same number of samples spread over four times the duration.
freq, _ = estimate(*simulate(120, RECORDS, frame=4 * FRAME))
ratio_fixed_n = scatter[1] / freq.std(ddof=1)
assert abs(ratio_fixed_n / 4 - 1) < 0.12
print(f"30 to 120 s, error falls by: {scatter[1] / scatter[3]:.2f} "
      f"(fixed frame time), {ratio_fixed_n:.2f} (fixed N)")
needed = (law(1.0) / (1e-3 * F0))**(2 / 3)
assert abs(law(needed) / F0 - 1e-3) < 1e-9
print(f"duration for 0.1 % standard error: {needed:.1f} s")

# False peaks: two orthogonal bins, then complete scans near threshold.
n_bin, strength, trials = 60, 8.0, 20000
k = np.arange(n_bin)
tone = np.sqrt(2 * strength / n_bin) * np.cos(TWO_PI * 5 * k / n_bin)
noisy = tone + rng.normal(size=(trials, n_bin))
power = [abs(noisy @ np.exp(-1j * TWO_PI * m * k / n_bin)) for m in (5, 11)]
wrong = np.mean(power[1] > power[0])
wrong_formula = 0.5 * np.exp(-strength / 4)
assert abs(wrong - wrong_formula) < 0.008
print(f"wrong-bin probability at lambda={strength:.0f}: {wrong:.4f}, "
      f"formula {wrong_formula:.4f}")
bins = (F_HIGH - F_LOW) * 15
lam_limit = 4 * np.log(bins / (2 * 0.01))
noise_limit = AMP * np.sqrt(15 / FRAME / (2 * lam_limit))
t15, weak = simulate(15, 4000, noise=noise_limit)
failed = np.mean(abs(scan(t15, weak) - F0) > 1 / 15)
assert 0.002 < failed < 0.06
print(f"15 s record, lambda: {15 / FRAME * AMP**2 / (2 * SIGMA**2):.0f}; "
      f"threshold lambda: {lam_limit:.1f}")
print(f"15 s threshold noise (1 % estimate): {noise_limit:.1f} counts; "
      f"scans failed: {100 * failed:.1f} %")

# Correlated noise of unchanged variance.
rho = 0.5
freq, err = estimate(*simulate(60, RECORDS, rho=rho))
growth = np.sqrt((1 - rho**2)
                 / (1 - 2 * rho * np.cos(TWO_PI * F0 * FRAME) + rho**2))
spread = freq.std(ddof=1)
assert abs(spread / (law(60) * growth) - 1) < 0.10
assert abs(np.sqrt(np.mean(err**2)) / law(60) - 1) < 0.05
print(f"noise correlation {rho:.1f}, 60 s: scatter/law "
      f"{spread / law(60):.2f}, formula {growth:.2f}; reported/law "
      f"{np.sqrt(np.mean(err**2)) / law(60):.2f}")

# Damped oscillations fitted with the undamped model.
DECAY = 40.0


def damped_error(duration, noise=SIGMA):
    elapsed = np.arange(round(duration / FRAME)) * FRAME
    weight = np.exp(-elapsed / DECAY)
    u = elapsed - weight @ elapsed / weight.sum()
    return noise * np.sqrt(2 * u @ u) / (TWO_PI * AMP * (weight @ u**2))


print(f"decay time assumed: {DECAY:.0f} s")
per_noise = []
# The formula is linear in the noise. In the last case noise also changes
# the curvature of the peak appreciably, hence its wider tolerance.
for duration, noise, tolerance in ((50, 3.0, 0.15), (100, 3.0, 0.15),
                                   (240, 0.5, 0.15), (240, 1.0, 0.25)):
    freq, _ = estimate(*simulate(duration, 600, noise=noise, decay=DECAY))
    spread = freq.std(ddof=1)
    assert abs(spread / damped_error(duration, noise) - 1) < tolerance
    per_noise.append(spread / noise)
    print(f"damped, T={duration} s, noise {noise:.1f} counts: scatter "
          f"{spread * 1e3:.3f}, formula "
          f"{damped_error(duration, noise) * 1e3:.3f} mHz")
assert per_noise[1] < per_noise[0] and per_noise[1] < per_noise[2]
trial_t = np.arange(20, 301)
best_t = trial_t[np.argmin([damped_error(d) for d in trial_t])]
print(f"best duration for undamped fit of damped record: {best_t} s")
print(f"damped/ideal error at 120 s: {damped_error(120) / law(120):.2f}")

# Long-record floor when the decay time is fitted as a fifth parameter.
elapsed = np.arange(4000) * FRAME


def damped_model(p):
    return p[0] + np.exp(-elapsed / p[4]) * (
        p[1] * np.cos(TWO_PI * p[3] * elapsed)
        + p[2] * np.sin(TWO_PI * p[3] * elapsed))


truth5 = np.append(truth, DECAY)
jac5 = np.array([(damped_model(truth5 + h) - damped_model(truth5 - h)) / 2e-5
                 for h in 1e-5 * np.eye(5)]).T
floor_matrix = SIGMA * np.sqrt(np.linalg.inv(jac5.T @ jac5)[3, 3])
floor = 2 / np.pi * SIGMA / AMP * np.sqrt(FRAME) * DECAY**-1.5
assert abs(floor_matrix / floor - 1) < 0.03
print(f"error floor with decay fitted: {floor_matrix * 1e3:.4f}, "
      f"formula {floor * 1e3:.4f} mHz")

# Systematic shifts of noise-free 60 s records, over starting phases.
phases = np.arange(16) * TWO_PI / 16
since = t60 - t60[0]


def shifts(make_record):
    return np.array([refine(t60, make_record(p), F0)[0] - F0 for p in phases])


size, relax = 0.01, 30.0
extra = size * relax * (1 - np.exp(-since / relax))
drift = shifts(lambda p: OFFSET
               + AMP * np.cos(TWO_PI * F0 * (since + extra) + p)).mean()
weight = 6 * since * (60 - since) / 60**3 * FRAME
drift_formula = weight @ (F0 * size * np.exp(-since / relax))
assert abs(drift / drift_formula - 1) < 0.05
print(f"flux transient {100 * size:.0f} %, {relax:.0f} s: shift "
      f"{drift * 1e3:.3f}, formula {drift_formula * 1e3:.3f} mHz")
print(f"transient shift / ideal 60 s error: {drift / law(60):.1f}")
harmonic = abs(shifts(lambda p: OFFSET + AMP * (
    np.cos(TWO_PI * F0 * t60 + p)
    + 0.2 * np.cos(2 * (TWO_PI * F0 * t60 + p))))).max()
print(f"second harmonic 20 %, largest shift: {harmonic * 1e3:.4f} mHz")
background = abs(shifts(lambda p: OFFSET + 10 * t60 / 60
                        + AMP * np.cos(TWO_PI * F0 * t60 + p))).max()
print(f"background slope 10 counts/record, largest shift: "
      f"{background * 1e3:.4f} mHz")

# Averaging over a full frame lowers the recorded amplitude.
fine = (np.arange(10000) + 0.5) / 10000 - 0.5
exposure = np.cos(TWO_PI * F0 * FRAME * fine).mean()
assert abs(exposure - np.sinc(F0 * FRAME)) < 1e-8
print(f"amplitude loss by full-frame exposure: {100 * (1 - exposure):.2f} %")
print("tests ok")
```

It prints:

```
true growth frequency: 0.47 Hz (= ML/s)
amplitude, noise, background: 10, 3, 100 counts
frame time: 0.1 s; monolayer height: 0.28 nm
scan range: 0.1 to 1.0 Hz
60 s record, scan start: 0.47083 Hz
60 s record, fit: 0.46992 +- 0.00017 Hz
60 s record, fitted amplitude: 10.09 counts
60 s record, growth rate: 0.4737 +- 0.0002 um/h
general solver: 0.46992 +- 0.00017 Hz
60 s error from full Jacobian: 0.1594 mHz
one step from x=0.125: -0.0013, formula -0.0013 (x in 1/T)
one step from x=0.500: -0.1085, formula -0.1079 (x in 1/T)
false minimum: fit 1.430, formula 1.430 (x in 1/T)
records per duration: 1500
T=15 s: scatter 1.2854, law 1.2732, reported 1.2782 mHz, coverage 0.951
T=30 s: scatter 0.4483, law 0.4502, reported 0.4510 mHz, coverage 0.949
T=60 s: scatter 0.1596, law 0.1592, reported 0.1591 mHz, coverage 0.949
T=120 s: scatter 0.0570, law 0.0563, reported 0.0563 mHz, coverage 0.944
fitted exponent: -1.498 +- 0.012
30 to 120 s, error falls by: 7.87 (fixed frame time), 4.01 (fixed N)
duration for 0.1 % standard error: 29.1 s
wrong-bin probability at lambda=8: 0.0682, formula 0.0677
15 s record, lambda: 833; threshold lambda: 26.1
15 s threshold noise (1 % estimate): 17.0 counts; scans failed: 1.1 %
noise correlation 0.5, 60 s: scatter/law 1.59, formula 1.60; reported/law 0.99
decay time assumed: 40 s
damped, T=50 s, noise 3.0 counts: scatter 0.423, formula 0.419 mHz
damped, T=100 s, noise 3.0 counts: scatter 0.328, formula 0.320 mHz
damped, T=240 s, noise 0.5 counts: scatter 0.101, formula 0.101 mHz
damped, T=240 s, noise 1.0 counts: scatter 0.207, formula 0.201 mHz
best duration for undamped fit of damped record: 97 s
damped/ideal error at 120 s: 5.89
error floor with decay fitted: 0.2376, formula 0.2387 mHz
flux transient 1 %, 30 s: shift 1.911, formula 1.908 mHz
transient shift / ideal 60 s error: 12.0
second harmonic 20 %, largest shift: 0.0340 mHz
background slope 10 counts/record, largest shift: 0.1101 mHz
amplitude loss by full-frame exposure: 0.36 %
tests ok
```
